# Why strong anharmonicity does not guarantee thermalisation: the Toda chain: a numerical check

```python
# RESULT UNDER TEST: the Toda ring has a Lax pair dL/dt = B L - L B, so the
# eigenvalues of L are conserved at any amplitude and block thermalisation.
# Reduced units: r = b*(bond extension), time sqrt(m/k), energy k/b^2.
# p = momentum, L = symmetric matrix with p on the diagonal and exp(-r/2)
# between neighbours, B = its antisymmetric partner.
# Bond energies: Toda exp(-r)+r-1; Morse 4.5*(1-exp(-r/3))^2, which has the
# same harmonic and cubic constants but a different quartic one.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp


def lax_matrix(r, p):
    """Lax matrix; the last axis runs over atoms. r = inf cuts a bond."""
    n = p.shape[-1]
    i = np.arange(n)
    j = (i + 1) % n
    L = np.zeros(p.shape + (n,), dtype=np.result_type(r, p, float))
    L[..., i, i] = p
    L[..., i, j] = np.exp(-r / 2)
    L[..., j, i] = np.exp(-r / 2)
    return L


# ---- 1. Lax equation, symbolically, from Hamilton's equations -------------
n_sym = 5
u = sp.symbols('u0:5', positive=True)      # u_n = exp(q_n/2)
ps = sp.symbols('p0:5', real=True)
link = [u[n] / u[(n + 1) % n_sym] for n in range(n_sym)]
H = sum(x**2 for x in ps) / 2 + sum(a**2 for a in link)
Ls, Bs = sp.zeros(n_sym), sp.zeros(n_sym)
for n in range(n_sym):
    nn = (n + 1) % n_sym
    Ls[n, n] = ps[n]
    Ls[n, nn] = Ls[nn, n] = link[n]
    Bs[n, nn], Bs[nn, n] = -link[n] / 2, link[n] / 2


def time_derivative(f):
    total = 0
    for n in range(n_sym):
        total += u[n] / 2 * sp.diff(f, u[n]) * sp.diff(H, ps[n])
        total -= sp.diff(f, ps[n]) * u[n] / 2 * sp.diff(H, u[n])
    return total


residual = Ls.applyfunc(time_derivative) - (Bs * Ls - Ls * Bs)
assert all(sp.cancel(sp.together(x)) == 0 for x in residual)
print("Lax equation, symbolic ring of", n_sym, "atoms: all entries agree")

# ---- 2. Traces: independent and in involution (complex-step gradients) ----
rng = np.random.default_rng(7)
n_tr = 6
point = rng.normal(size=2 * n_tr) * 0.8


def traces(z):
    q, p = z[:n_tr], z[n_tr:]
    L = lax_matrix(np.roll(q, -1) - q, p)
    return np.array([np.trace(np.linalg.matrix_power(L, k)) / k
                     for k in range(1, n_tr + 1)])


grad = np.zeros((n_tr, 2 * n_tr))
for c in range(2 * n_tr):
    z = point.astype(complex)
    z[c] += 1e-30j
    grad[:, c] = traces(z).imag / 1e-30
grad /= np.linalg.norm(grad, axis=1)[:, None]
gq, gp = grad[:, :n_tr], grad[:, n_tr:]
bracket = np.abs(gq @ gp.T - gp @ gq.T).max()
smallest = np.linalg.svd(grad, compute_uv=False)[-1]
assert bracket < 1e-11 and smallest > 1e-7
print(f"Largest normalised Poisson bracket, ring of {n_tr}: {bracket:.1e}")
print(f"Smallest singular value of trace gradients: {smallest:.2e}")

# ---- 3. Open repulsive chain: eigenvalues are the final momenta -----------
r_open = np.array([0.5, 0.2, 0.7])
p_open = np.array([1.2, 0.3, -0.4, -1.1])


def open_rhs(t, y):
    f = np.concatenate(([0.0], np.exp(-y[:3]), [0.0]))
    return np.concatenate((np.diff(y[3:]), f[:-1] - f[1:]))


lam_open = np.linalg.eigvalsh(lax_matrix(np.append(r_open, np.inf), p_open))
end = solve_ivp(open_rhs, (0, 80), np.concatenate((r_open, p_open)),
                method='DOP853', rtol=1e-11, atol=1e-12).y[3:, -1]
assert np.abs(end - lam_open).max() < 1e-7
print("Open chain, initial extensions r:", r_open)
print("Open chain, initial momenta:", p_open)
print("Open chain, initial Lax eigenvalues:", np.round(lam_open, 5))
print("Open chain, final momenta:          ", np.round(end, 5))

# ---- Ring dynamics: arrays are (..., atom, chain) --------------------------
N = 16
nxt = (np.arange(N) + 1) % N
prv = (np.arange(N) - 1) % N


def bond_slope(r, morse_from):
    """dV/dr; chains with index >= morse_from have Morse bonds."""
    w = np.exp(-r / 3)
    s = 1 - w * w * w
    wm = w[..., morse_from:]
    s[..., morse_from:] = 3 * wm * (1 - wm)
    return s


def total_energy(r, p, inv_mass, morse_from):
    v = np.exp(-r) + r - 1
    v[:, morse_from:] = 4.5 * (1 - np.exp(-r[:, morse_from:] / 3))**2
    return (p * p * inv_mass / 2 + v).sum(axis=0)


def scale_to_energy(r, p, inv_mass, morse_from, target):
    lo, hi = np.zeros(r.shape[1]), np.full(r.shape[1], 100.0)
    for _ in range(80):
        mid = (lo + hi) / 2
        big = total_energy(mid * r, mid * p, inv_mass, morse_from) > target
        hi, lo = np.where(big, mid, hi), np.where(big, lo, mid)
    return lo * r, lo * p


# the slope used in the dynamics is the derivative of the energy used above
r_test = np.tile(rng.normal(size=(N, 1)), (1, 2))
zero, one, h = np.zeros((N, 2)), np.ones((N, 2)), 1e-5
for n in range(N):
    dr = np.zeros((N, 2))
    dr[n] = h
    fd = (total_energy(r_test + dr, zero, one, 1)
          - total_energy(r_test - dr, zero, one, 1)) / (2 * h)
    assert np.allclose(fd, bond_slope(r_test, 1)[n], atol=1e-7)

# ---- 4. Conservation at any amplitude (high-accuracy integration) ---------
r_a = rng.normal(size=(N, 1))
p_a = rng.normal(size=(N, 1))
r_a -= r_a.mean()
p_a -= p_a.mean()


def ring_rhs(t, y):
    e = np.exp(-y[:N])
    return np.concatenate((y[N:][nxt] - y[N:], e[prv] - e))


for eps in (0.01, 1.0, 100.0):
    ra, pa = scale_to_energy(r_a, p_a, np.ones((N, 1)), 1, N * eps)
    sol = solve_ivp(ring_rhs, (0, 20), np.concatenate((ra[:, 0], pa[:, 0])),
                    method='DOP853', rtol=1e-12, atol=1e-12)
    assert sol.success
    lam = np.linalg.eigvalsh(lax_matrix(sol.y[:N].T, sol.y[N:].T))
    drift = np.abs(lam - lam[0]).max() / np.abs(lam[0]).max()
    p_change = np.abs(sol.y[N:] - sol.y[N:, :1]).max() / np.abs(lam[0]).max()
    assert drift < 1e-8 and p_change > 1e3 * drift
    print(f"Energy/atom {eps:6.2f} k/b^2: relative eigenvalue drift "
          f"{drift:.1e}, momentum change {p_change:.2f}")

# ---- 5. Lead-like parameters (rough) --------------------------------------
mass = 207.2 * const.atomic_mass
f_top, b_exp, spacing, temp = 2e12, 40e9, 0.35e-9, 400.0
k_spring = mass * (np.pi * f_top)**2
t_unit = np.sqrt(mass / k_spring)
e_unit = k_spring / b_exp**2
theta = const.k * temp / e_unit
mev = 1e-3 * const.e
j_unit = e_unit / t_unit / (mev / 1e-12)
print(f"Inputs (rough): mass {mass/const.atomic_mass:.1f} u, top frequency "
      f"{f_top/1e12:.1f} THz, b {b_exp*1e-9:.0f} /nm")
print(f"Inputs: spacing {spacing*1e9:.2f} nm, temperature {temp:.0f} K, "
      f"atoms {N}")
print(f"Spring constant: {k_spring:.2f} N/m")
print(f"Longitudinal Grueneisen parameter b*a/6: {b_exp*spacing/6:.2f}")
print(f"Time unit: {t_unit*1e12:.4f} ps; energy unit: {e_unit/mev:.2f} meV")
print(f"Energy per atom k_B*T: {const.k*temp/mev:.2f} meV = {theta:.3f} k/b^2")

# ---- 6. One-way waves on Toda, alternating-mass Toda and Morse rings ------
M = 32
toda, alt, morse = slice(0, M), slice(M, 2 * M), slice(2 * M, 3 * M)
half_k = np.pi * np.arange(N // 2 + 1) / N
rk = np.fft.rfft(rng.normal(size=(N, M)), axis=0)
rk[0] = rk[-1] = 0
pk = -rk * np.exp(-1j * half_k)[:, None]       # harmonic right-movers
r = np.tile(np.fft.irfft(rk, n=N, axis=0), (1, 3))
p = np.tile(np.fft.irfft(pk, n=N, axis=0), (1, 3))
masses = np.ones((N, 3 * M))
masses[::2, alt], masses[1::2, alt] = 2 / 3, 4 / 3
inv_mass = 1 / masses
r, p = scale_to_energy(r, p, inv_mass, 2 * M, N * theta)
r_start, p_start = r.copy(), p.copy()

dt, n_steps, every = 0.06, 40000, 40
w1 = 1 / (2 - 2**(1 / 3))
w0 = 1 - 2 * w1
drifts = dt * np.array([w1, w0 + w1, w0 + w1, w1]) / 2
kicks = dt * np.array([w1, w0, w1])
snap_r, snap_p = [r.copy()], [p.copy()]
for step in range(1, n_steps + 1):
    for s in range(4):
        v = p * inv_mass
        r += drifts[s] * (v.take(nxt, axis=0) - v)
        if s < 3:
            g = bond_slope(r, 2 * M)
            p += kicks[s] * (g - g.take(prv, axis=0))
    if step % every == 0:
        snap_r.append(r.copy())
        snap_p.append(p.copy())
R, P = np.array(snap_r), np.array(snap_p)
e_start = total_energy(r_start, p_start, inv_mass, 2 * M)
e_error = np.abs(total_energy(r, p, inv_mass, 2 * M) / e_start - 1).max()
assert e_error < 0.01
late = slice(len(R) // 2, None)

V = P * inv_mass
J = -0.5 * ((V + V[:, nxt]) * bond_slope(R, 2 * M)).sum(axis=1) / N
fr = np.fft.fft(R, axis=1)[:, 1:N // 2]
fp = np.fft.fft(P, axis=1)[:, 1:N // 2]
shift = np.exp(-1j * half_k[1:-1])[None, :, None]
right = (np.abs(fp - fr * shift)**2).sum(axis=1)
left = (np.abs(fp + fr * shift)**2).sum(axis=1)

print(f"Run length: {n_steps*dt*t_unit*1e12:.0f} ps; chains of each kind: {M}")
print(f"Largest relative energy error at the end of the long run: {e_error:.1e}")
kept = {}
for name, fam in (("Toda", toda), ("alternating-mass", alt), ("Morse", morse)):
    j0, per_chain = J[0, fam].mean(), J[late, fam].mean(axis=0)
    jl, err = per_chain.mean(), per_chain.std(ddof=1) / np.sqrt(M)
    kept[name] = jl / j0
    print(f"{name}: current per bond, start {j0*j_unit:.2f}, late "
          f"{jl*j_unit:.2f} +- {err*j_unit:.2f} meV/ps; kept {jl/j0:.3f}")
assert kept["Toda"] > 0.5
assert abs(kept["alternating-mass"]) < 0.3 * kept["Toda"]
for name, fam in (("Toda", toda), ("Morse", morse)):
    share = right[late, fam].sum() / (right + left)[late, fam].sum()
    print(f"{name}: late right-moving share of mode energy {share:.3f} "
          "(equilibrium 1/2)")

# the conserved third trace ties the current to the cube of the momenta
lam0 = np.linalg.eigvalsh(lax_matrix(r_start.T, p_start.T))
lam1 = np.linalg.eigvalsh(lax_matrix(r.T, p.T))
trace3 = (lam0[toda]**3).sum(axis=1).mean() / N
cube = (P[late, :, toda]**3).sum(axis=1).mean() / N
six_j = 6 * J[late, toda].mean()
assert abs(cube + six_j - trace3) < 0.01 * abs(trace3)
print(f"Toda, per atom, reduced units: initial Tr L^3 {trace3:.4f}")
print(f"Toda, late averages: p^3 part {cube:.4f}, 6J part {six_j:.4f}")
rms = {}
for name, fam in (("Toda", toda), ("Morse", morse)):
    rms[name] = np.sqrt(((lam1[fam] - lam0[fam])**2).mean())
    print(f"{name}: rms change of Lax eigenvalues over the run "
          f"{rms[name]:.2e}")
assert rms["Toda"] < 0.02 and rms["Morse"] > 10 * rms["Toda"]
for name, c in (("Toda", 0), ("Morse", 2 * M)):
    print(f"{name} chain 1, lowest and highest eigenvalue: start "
          f"{lam0[c,0]:.4f}, {lam0[c,-1]:.4f}; end "
          f"{lam1[c,0]:.4f}, {lam1[c,-1]:.4f}")
r_rms = np.sqrt((R[late, :, toda]**2).mean())
print(f"Toda: rms bond extension {r_rms/b_exp*1e9:.4f} nm, b*r = {r_rms:.3f}")
print(f"Stiffness factor at +rms and -rms extension: "
      f"{np.exp(-r_rms):.3f}, {np.exp(r_rms):.3f}")

# ---- 7. Size of what the model leaves out ---------------------------------
x = sp.symbols('x')
quartic_morse = sp.diff(sp.Rational(9, 2) * (1 - sp.exp(-x / 3))**2, x, 4)
quartic_toda = sp.diff(sp.exp(-x) + x - 1, x, 4)
ratio4 = (quartic_morse / quartic_toda).subs(x, 0)
quantum = const.h * f_top / (const.k * temp)
heat_cap = quantum**2 * np.exp(quantum) / np.expm1(quantum)**2
var_t = const.k * temp / k_spring       # per transverse direction, same k
transverse = (2 * var_t / (2 * spacing)) / np.sqrt(var_t)
resistivity = 0.3e-6                    # ohm m, rough, lead near 400 K
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
print(f"Quartic constant, Morse over Toda: {float(ratio4):.4f}")
print(f"Quantum: h*f_top/(k_B*T) {quantum:.3f}; heat capacity of the top "
      f"mode / k_B {heat_cap:.4f}")
print(f"Transverse motion: bond stretch / longitudinal rms {transverse:.3f}")
print(f"Electrons: resistivity (rough) {resistivity*1e6:.1f} uohm m gives "
      f"{lorenz*temp/resistivity:.0f} W/(m K)")
print("checks complete")
```

Running it gives:

```
Lax equation, symbolic ring of 5 atoms: all entries agree
Largest normalised Poisson bracket, ring of 6: 1.1e-16
Smallest singular value of trace gradients: 1.84e-02
Open chain, initial extensions r: [0.5 0.2 0.7]
Open chain, initial momenta: [ 1.2  0.3 -0.4 -1.1]
Open chain, initial Lax eigenvalues: [-1.69431 -0.64368  0.56666  1.77132]
Open chain, final momenta:           [-1.69431 -0.64368  0.56666  1.77132]
Energy/atom   0.01 k/b^2: relative eigenvalue drift 1.1e-13, momentum change 0.23
Energy/atom   1.00 k/b^2: relative eigenvalue drift 2.3e-13, momentum change 1.52
Energy/atom 100.00 k/b^2: relative eigenvalue drift 1.6e-12, momentum change 1.29
Inputs (rough): mass 207.2 u, top frequency 2.0 THz, b 40 /nm
Inputs: spacing 0.35 nm, temperature 400 K, atoms 16
Spring constant: 13.58 N/m
Longitudinal Grueneisen parameter b*a/6: 2.33
Time unit: 0.1592 ps; energy unit: 52.99 meV
Energy per atom k_B*T: 34.47 meV = 0.651 k/b^2
Run length: 382 ps; chains of each kind: 32
Largest relative energy error at the end of the long run: 9.5e-05
Toda: current per bond, start 169.91, late 143.02 +- 5.80 meV/ps; kept 0.842
alternating-mass: current per bond, start 180.46, late 1.48 +- 1.81 meV/ps; kept 0.008
Morse: current per bond, start 163.15, late 75.12 +- 8.45 meV/ps; kept 0.460
Toda: late right-moving share of mode energy 0.908 (equilibrium 1/2)
Morse: late right-moving share of mode energy 0.675 (equilibrium 1/2)
Toda, per atom, reduced units: initial Tr L^3 2.9575
Toda, late averages: p^3 part 0.3801, 6J part 2.5775
Toda: rms change of Lax eigenvalues over the run 1.90e-04
Morse: rms change of Lax eigenvalues over the run 3.07e-01
Toda chain 1, lowest and highest eigenvalue: start -2.3015, 3.4008; end -2.3012, 3.4011
Morse chain 1, lowest and highest eigenvalue: start -2.3058, 3.4120; end -2.4861, 3.5398
Toda: rms bond extension 0.0189 nm, b*r = 0.755
Stiffness factor at +rms and -rms extension: 0.470, 2.128
Quartic constant, Morse over Toda: 0.7778
Quantum: h*f_top/(k_B*T) 0.240; heat capacity of the top mode / k_B 0.9952
Transverse motion: bond stretch / longitudinal rms 0.058
Electrons: resistivity (rough) 0.3 uohm m gives 33 W/(m K)
checks complete
```
